# Iron Gettering in Cooling Silicon: A Conservative Scheme and Its Errors

## The physical situation

A silicon wafer leaves a hot process step with iron dissolved in it. Hot silicon can hold this iron, but the solubility falls steeply on cooling and the iron must then precipitate or remain in supersaturated solution. Oxide precipitates in the wafer's interior offer sites where it can come out. The layer below the surface, where devices are built, is kept free of such sites, so its iron must first diffuse inwards. Diffusion slows as the wafer cools. How much iron is left in the device layer, and how does this depend on the cooling rate?

The calculation must follow a solubility limit that moves by many orders of magnitude without creating or losing metal.

## The model

Let $x$ run from one surface to the middle of the wafer, at $x=L$. The wafer is symmetric about this plane. A clean zone $0<x<d$ has no sinks; the sink layer has thickness $l=L-d$. Let $C(x,t)$ be the dissolved concentration and $P(x,t)$ the precipitated metal per volume. The temperature is uniform and falls at the constant rate $q>0$, so $dT=-q\,dt$. Solubility and diffusivity are

$$S=S_0e^{-E_s/kT},\qquad D=D_0e^{-E_m/kT}.$$

**Sink strength.** Around one spherical sink of radius $r$, steady diffusion carries the same inward current $F$ through every sphere of radius $\rho$: $4\pi\rho^2D\,dc/d\rho=F$. Integration from $\rho$ to large distance, where $c=C$, gives $c(\rho)=C-F/(4\pi D\rho)$. If capture is fast, the metal at the sink is in equilibrium, $c(r)=S$, and

$$F=4\pi rD(C-S).$$

With $N$ sinks per volume, the loss rate is $\kappa D(C-S)$, where $\kappa=4\pi Nr$. Hence

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2}-\kappa(x)D(C-S),\qquad
\frac{\partial P}{\partial t}=\kappa(x)D(C-S),$$

with $\kappa(x)=0$ in the clean zone. The sink radius is held fixed.

The steady profile requires $r$ to be small compared with the radius of the volume served by one sink, $R=(3/4\pi N)^{1/3}$. For $N=10^9\ \mathrm{cm^{-3}}$ and $r=20$ nm, $R$ is 6.2 µm. The slowest decay mode of a spherical cell with these radii, found by diagonalizing the radial diffusion operator, has a decay rate 1.0058 times $4\pi NrD$. The steady-profile approximation therefore understates the sink strength by 0.6% here.

**Conservation.** Adding the two equations cancels the exchange term. Integrating over the half wafer leaves

$$\frac{d}{dt}\int_0^L(C+P)\,dx=D\left[\frac{\partial C}{\partial x}\right]_0^L=0.$$

The gradient vanishes at $L$ by symmetry and at $0$ because the surface is assumed to pass and capture no metal. This second assumption is a strong one, and its effect is measured below.

The wafer starts with uniform $C=C_0<S$ and $P=0$. There is nothing to dissolve, so the exchange term stays off until $S$ falls to $C_0$.

## The discrete scheme

Divide the half wafer into cells of width $h$, with the edge of the clean zone on a cell face. For a time step $\Delta t=\Delta T/q$, define $\theta=D(T_{\rm mid})\Delta t$, with $D$ taken at the middle temperature. Backward Euler gives, for cell $i$,

$$(1+\theta\kappa_i)C_i'-\frac{\theta}{h^2}\sum_{j}(C_j'-C_i')=C_i+\theta\kappa_iS',$$

$$P_i'=P_i+\theta\kappa_i(C_i'-S').$$

Primes mark values at the end of the step, and $j$ runs over the neighbours of $i$: two inside, one at each end. Each step needs one tridiagonal solution.

**Metal balance.** Sum the first equation over cells. Each pair of neighbours contributes $C_j'-C_i'$ and $C_i'-C_j'$, which cancel. What remains is

$$\sum_iC_i'+\sum_i\theta\kappa_i(C_i'-S')=\sum_iC_i.$$

The second sum is the metal added to $P$, so $\sum(C_i+P_i)$ is unchanged, whatever the step size. The balance depends on using the same concentration in the exchange terms of both equations. If $P$ were updated with the old $C_i$, each step would create the amount $\sum\theta\kappa_i(C_i-C_i')$.

**No dissolution during cooling.** Let $w_i=C_i-S$. Subtract $(1+\theta\kappa_i)S'$ from both sides of the equation for $C_i'$. Since $S'$ is the same in every cell, it drops out of the differences:

$$(1+\theta\kappa_i)w_i'-\frac{\theta}{h^2}\sum_j(w_j'-w_i')=C_i-S'.$$

Once the sinks are active, $C_i-S'>0$ in every cell: at onset $C_i=C_0>S'$, and later $C_i\ge S>S'$. Now take the cell where $w'$ is smallest. There every $w_j'-w_i'\ge0$, so

$$(1+\theta\kappa_i)w_i'\ge C_i-S'>0.$$

The smallest excess is positive, hence all are, and $P$ cannot fall. The argument uses $S'<S$. On reheating, $C-S$ can become negative, and the scheme then needs the further condition $P\ge0$, so that a sink cannot release metal it does not hold.

An explicit step would give the old $C_i$ the coefficient $1-2\theta/h^2-\theta\kappa_i$, which must not be negative if positivity is to be guaranteed in this way. With the numbers used below, $\theta/h^2$ is about 53 at saturation in the slowest run. The implicit step has no such restriction.

## An independent solution by modes

After saturation the continuous excess $w=C-S$ obeys

$$w_t=D\,(w_{xx}-\kappa w)-\frac{dS}{dt}.$$

The operator in brackets does not change with time. Its modes satisfy $-\varphi_n''+\kappa(x)\varphi_n=\mu_n\varphi_n$ with zero slope at both ends. Put $a^2=\mu$ and $b^2=\mu-\kappa$. A form continuous at $x=d$ is

$$\varphi=\begin{cases}\cos(bl)\cos(ax),&x<d\\ \cos(ad)\cos[b(L-x)],&x>d.\end{cases}$$

Equal slopes at $d$ require $-a\sin(ad)\cos(bl)=b\sin(bl)\cos(ad)$, or

$$a\sin(ad)\cos(bl)+b\sin(bl)\cos(ad)=0.$$

For $\mu<\kappa$, $b=i\beta$ and this becomes $a\tan(ad)=\beta\tanh(\beta l)$.

Let $T_s$ be the temperature at which $S=C_0$. Each small fall $dS$ of the solubility adds a uniform excess $dS$, whose $n$th component then decays. The remaining integral of $D$ over time, from temperature $T$ to the final $T_e$, is $G(T)/q$ with $G(T)=\int_{T_e}^{T}D\,dT'$. Adding all contributions gives

$$w(x)=\sum_n\frac{\int_0^L\varphi_n\,dx}{\int_0^L\varphi_n^2\,dx}\,\varphi_n(x)\,J_n,\qquad
J_n=\int_{T_e}^{T_s}e^{-\mu_nG(T)/q}\,\frac{dS}{dT}\,dT .$$

This solution has neither cells nor time steps, so it can expose errors of the scheme.

## Two limits

**Fast cooling.** To first order in $1/q$, $C$ stays at $C_0$ while metal is captured in the fraction $l/L$ of the wafer. With $dt=-dT/q$, the captured fraction is

$$f\simeq\frac{\kappa l}{qLC_0}\int_{T_e}^{T_s}(C_0-S)D\,dT .$$

It falls as $1/q$, and most of the metal stays dissolved.

**Slow cooling.** Now early excess has time to decay, and the residue comes from the solubility drop near a freeze-out temperature $T_*$. Consider the lowest mode and let $y=\mu_0G/q$. Because $d\ln S/dT=E_s/kT^2$ and $d\ln G/dT=D/G$,

$$\frac{d\ln S}{d\ln G}=\frac{E_sG}{kT^2D}\equiv s .$$

If $s$ varies slowly, $S\simeq S(T_*)(y/y_*)^s$ near $T_*$. Then $dS=S(T_*)\,s\,y_*^{-s}y^{s-1}dy$. Extending the upper limit to infinity, which is justified when $y(T_s)\gg s$, gives

$$J_0\simeq S(T_*)\,s\,y_*^{-s}\int_0^\infty y^{s-1}e^{-y}dy=S(T_*)\,\Gamma(1+s)\,y_*^{-s}.$$

The contribution per unit of $\ln y$ is proportional to $y^se^{-y}$, which peaks at $y=s$. Choosing $y_*=s$ and cancelling $G$ gives the freeze-out condition

$$\mu_0D(T_*)=\frac{qE_s}{kT_*^2}:$$

the decay rate of the excess equals the fractional rate at which solubility falls. To see the dependence on $q$, write $S=AG^s=A(qy/\mu_0)^s$. The same integral gives $J_0=A\Gamma(1+s)(q/\mu_0)^s$, so the residue varies locally as $q^s$.

The size of $s$ follows from differentiating $kT^2D/E_m$, which gives $D(1+2kT/E_m)$. With the bracket treated as slowly varying and the lower limit neglected, $G\simeq(kT^2D/E_m)/(1+2kT/E_m)$, and

$$s\simeq\frac{E_s/E_m}{1+2kT_*/E_m}.$$

The exponent is large because solubility has a much higher activation energy than diffusion.

## Error of the time step

For one mode, backward Euler gives $w'=(w+\delta S)/(1+\mu\theta)$, where $\delta S>0$ is the solubility drop in the step. Two errors of first order arise.

First, $\ln(1+\mu\theta)\simeq\mu\theta-\mu^2\theta^2/2$, so decay is too weak. In the slow limit a step changes $y$ by $\mu\theta=\epsilon y$, with $\epsilon=D\,\Delta T/G$. Treating $\epsilon$ as constant, excess produced at $y$ is left too large by the relative amount

$$\sum\frac{(\mu\theta)^2}{2}\simeq\int_0^y\frac{\epsilon y'}{2}\,dy'=\frac{\epsilon y^2}{4}.$$

Second, the scheme lets $\delta S$ decay for the whole step, whereas excess produced evenly decays for half a step on average. This lowers the result by the relative amount $\mu\theta/2=\epsilon y/2$.

The contributions are distributed in $y$ as $y^{s-1}e^{-y}$, for which $\langle y\rangle=s$ and $\langle y^2\rangle=s(s+1)$. The net relative error is

$$\epsilon\left[\frac{s(s+1)}4-\frac s2\right]=\frac{\epsilon s(s-1)}4=\frac{E_s\,\Delta T}{4kT_*^2}(s-1),$$

where the last step uses $D/G=E_s/(s\,kT_*^2)$. For $s>1$ the computed residue is too high.

The spatial error is of second order. For $\cos(ax)$, the cell formula gives $2(1-\cos ah)/h^2\simeq a^2(1-a^2h^2/12)$ in place of $a^2$.

## Example: iron in silicon

The rough material values are $S_0=8\times10^{25}\ \mathrm{cm^{-3}}$, $E_s=2.86$ eV, $D_0=10^{-3}\ \mathrm{cm^2/s}$ and $E_m=0.66$ eV. The wafer is 720 µm thick, with 40 µm clean zones and the sinks given above. It starts with $C_0=10^{13}\ \mathrm{cm^{-3}}$ and cools from 1200 to 500 K. The numerical steps are $h=2$ µm and $\Delta T=0.2$ K. All these are held fixed while $q$ changes.

The sink strength is

$$\kappa=4\pi(10^9)(2\times10^{-6})=2.513\times10^4\ \mathrm{cm^{-2}},$$

so the capture length $\kappa^{-1/2}$ is 63 µm. Saturation occurs at

$$T_s=\frac{E_s}{k\ln(S_0/C_0)}=1117\ \mathrm K\ (844\ ^\circ\mathrm C).$$

The mean dissolved concentrations at 500 K, in $\mathrm{cm^{-3}}$, and the captured share of all iron are:

| $q$ (K/s) | clean zone | sink layer | captured |
|---:|---:|---:|---:|
| 0.1 | $2.34\times10^9$ | $9.61\times10^8$ | 99.99% |
| 0.3 | $1.09\times10^{11}$ | $4.51\times10^{10}$ | 99.5% |
| 1 | $2.34\times10^{12}$ | $1.16\times10^{12}$ | 87.1% |
| 3 | $6.74\times10^{12}$ | $4.51\times10^{12}$ | 52.5% |
| 10 | $9.26\times10^{12}$ | $7.77\times10^{12}$ | 20.6% |
| 30 | $9.85\times10^{12}$ | $9.18\times10^{12}$ | 7.5% |

The captured share alone is a poor measure of success. Between 0.3 and 0.1 K/s it rises by half a percentage point, while the clean-zone residue falls by a factor of 46.

At 1 K/s, the clean zone holds $5.1\times10^{12}\ \mathrm{cm^{-3}}$ at 1000 K, $3.1\times10^{12}$ at 900 K and $2.4\times10^{12}$ at 700 K. The solubility at 900 K is already only $7.7\times10^9$. The driving force is then nearly the full $C$; slow diffusion limits further removal. Setting $C=S$ throughout cooling would predict about $10^{-3}\ \mathrm{cm^{-3}}$ at 500 K, which has no bearing on these residues.

**Slow limit.** The lowest mode has $\mu_0=1.835\times10^4\ \mathrm{cm^{-2}}$. At 0.1 K/s, freeze-out lies at 909 K, where $S=1.108\times10^{10}\ \mathrm{cm^{-3}}$ and $s=3.56$. The simple formula for $s$ gives $4.33/1.237=3.50$. The residue formula gives

$$J_0\simeq1.108\times10^{10}\,\frac{\Gamma(4.558)}{3.558^{3.558}}=1.53\times10^9\ \mathrm{cm^{-3}},$$

against $1.52\times10^9$ by quadrature. This mode enters the clean-zone mean with weight 1.621 and contributes $2.46\times10^9$; the higher modes reduce the sum to about $2.3\times10^9$. Between 0.1 and 0.3 K/s the simulated exponent is 3.49, and $s$ at the geometric mean rate is 3.53.

Doubling $C_0$ leaves the clean-zone residue at 0.1 K/s unchanged to the five decimals printed for the ratio. At 30 K/s it multiplies the residue by 1.989. Slow cooling loses the memory of the initial contamination; fast cooling keeps it.

**Fast limit.** At 30 K/s the first-order law gives 7.84% captured, against 7.50% in the simulation. It is too high because it ignores the depletion of $C$.

**Numerical errors.** Over the six runs, the total metal changes by at most $8\times10^{-13}$ of its initial value. Using the old concentration in the update of $P$ would create 3.7% of the initial metal at 0.1 K/s. For that run the time-step formula predicts

$$\frac{2.86\times0.2}{4(8.617\times10^{-5})(909)^2}\times2.56=0.0051,$$

or 0.5% of the clean-zone residue. The largest relative deviation from the mode solution, over all rates and over both the clean-zone and whole-wafer dissolved means, is 0.57%. Differences between runs at 0.1 K/s with steps of 0.8, 0.4 and 0.2 K have the ratio 2.02, as first-order convergence requires. The spatial correction $\mu_0h^2/12=6\times10^{-5}$ is the relative lowering of $\mu_0$. Since $J_0\propto\mu_0^{-s}$, it raises the slow residue by several times as much, a few parts in $10^4$, still small beside the time-step error.

## Beside a real wafer

The example has the form of internal gettering of interstitial iron at oxide precipitates. The rate 0.1 K/s, or 6 K/min, resembles a furnace ramp; tens of K/s belong to rapid thermal processing. A wafer cooling by radiation alone cannot hold 30 K/s down to 500 K, so the constant rate is an idealization there. The iron content is high for clean integrated-circuit processing, and precipitate densities vary by orders of magnitude between wafers. The solubility law describes high-temperature measurements and is extrapolated here to lower temperatures. The residues are therefore model results for one set of rough inputs.

Three changes to the model were simulated at 0.1 and 10 K/s: a capturing surface, silicide curvature and delayed precipitation. For the sizes chosen below, the surface matters most at both rates. If the surface also precipitates iron and holds $C=S$ there, the clean-zone residue is multiplied by about 0.03 at 0.1 K/s and by about 0.3 at 10 K/s. This is no clear gain for devices: 20% and 10% of all iron, respectively, then lies at the surface.

Silicide curvature acts the other way. If each sink collects its full share of 11,250 atoms in one compact particle, rough values of $\Omega=0.038$ nm³ per iron atom and $\gamma=1$ J/m² give a radius $r_p$ of 4.7 nm. Adding one iron atom enlarges the surface by $2\Omega/r_p$, so the energy shift per atom is $2\gamma\Omega/r_p$, or 0.10 eV. Applying this shift throughout raises the residue by a factor of 3.6 at 0.1 K/s, but by only 3% at 10 K/s. Smaller, younger particles would have a larger shift. The estimate keeps the capture radius at 20 nm, which assumes that iron reaching the oxide surface moves freely to the particle. If only the particle itself captured iron, $\kappa$ would be about four times smaller, and the slow residue would rise by far more than 3.6.

Delaying precipitation until $C/S=10$ raises the residue by 2% at 0.1 K/s and 4% at 10 K/s. The slow result can tolerate a delay only while onset remains well above freeze-out. The value 10 is a free choice, and the result is sensitive to it. Here $C_0/S(T_*)$ is about 900. For a threshold $X$, onset lies at $y\simeq s(900/X)^{1/s}$, and the excess present then leaves about $C_0e^{-y}$ in the lowest mode. At $X=100$ this gives $y\simeq6.6$ and a residue roughly ten times larger. While this term dominates and $y>s$, that is for $X$ below about 900, the residue falls as $C_0$ rises, because a more contaminated wafer reaches the threshold earlier, while diffusion is still faster. For thresholds well above 900 it rises with $C_0$ again.

Diffusivity enters only as $D/q$, as dividing the equations by $q$ shows. Halving $D$ is thus equivalent to doubling $q$, and with the exponent 3.49 it raises the slow residue about elevenfold. An error of 0.5% in the time stepping is unimportant beside this.

Three further effects are small in this example. Collected iron enlarges the sink radius by 0.4%. With a rough thermal diffusivity $\alpha=0.1\ \mathrm{cm^2/s}$, steady cooling requires $\alpha\,\partial^2T/\partial x^2=-q$, so the surface-to-centre temperature difference is $qL^2/2\alpha$, or 0.2 K at 30 K/s. Continuing at 0.1 K/s from 500 to 300 K adds only 0.0016 to the capture exponent $\kappa\int D\,dt$.

The chemical form at the temperature of use does change. Suppose boron, of density $B$, far outnumbers the iron, and each boron atom offers four of the $N_t=5\times10^{22}\ \mathrm{cm^{-3}}$ interstitial sites, with binding energy $E_b$. Weighting the sites by their Boltzmann factors gives an equilibrium ratio of iron–boron pairs to free, positively charged interstitial iron of about $(4B/N_t)e^{E_b/kT}$. For $B=10^{15}\ \mathrm{cm^{-3}}$ and a rough $E_b$ of 0.6 eV, it rises from about 0.1 at 500 K to about $10^3$ at 300 K. Near 500 K much of the free iron is neutral, so the ratio of pairs to all free iron is lower still; at 300 K nearly all free iron is charged at this boron density. A room-temperature measurement must therefore count paired iron before it is compared with $C$. The numerical output gives the remaining intermediate values.

## Values computed for the example and the checks

```
solubility law: 8.0e+25 cm^-3, 2.86 eV (rough)
diffusivity law: 1.0e-03 cm2/s, 0.66 eV (rough)
starting iron: 1.0e+13 cm^-3
start, end temperature: 1200, 500 K
wafer, clean zone: 720, 40 um
sinks: 1.0e+09 cm^-3, radius 20 nm
cell width 2 um, temperature step 0.2 K
sink strength kappa: 2.5133e+04 cm^-2
capture length 1/sqrt(kappa): 63.1 um
spherical-cell decay / Ham value: 1.0058
saturation temperature: 1117.1 K = 843.9 C
D at saturation: 1.053e-06 cm2/s
solubility at 500 K: 1.19e-03 cm^-3
rate K/s | time s | zone cm^-3 | inner cm^-3 | caught %
  0.1 |   7000 | 2.337e+09 | 9.608e+08 | 99.989
  0.3 |   2333 | 1.086e+11 | 4.508e+10 | 99.479
  1.0 |    700 | 2.335e+12 | 1.158e+12 | 87.114
  3.0 |    233 | 6.741e+12 | 4.506e+12 | 52.456
 10.0 |     70 | 9.256e+12 | 7.772e+12 | 20.628
 30.0 |     23 | 9.846e+12 | 9.176e+12 | 7.495
at 1 K/s: T K | S cm^-3 | zone cm^-3 | inner cm^-3
1100 | 6.305e+12 | 9.762e+12 | 9.296e+12
1000 | 3.085e+11 | 5.110e+12 | 3.283e+12
900 | 7.723e+09 | 3.122e+12 | 1.675e+12
800 | 7.689e+07 | 2.533e+12 | 1.282e+12
700 | 2.051e+05 | 2.373e+12 | 1.181e+12
largest conservation error: 7.7e-13
false balance with old C, 0.1 K/s: +3.69 %
largest deviation from mode solution: 0.57 %
step-halving difference ratio: 2.018
lowest mode mu0: 1.8348e+04 cm^-2
zone weight of lowest mode: 1.621
freeze-out at 0.1 K/s: 908.9 K, s = 3.558
solubility at freeze-out: 1.108e+10 cm^-3
J0 estimate, quadrature: 1.529e+09, 1.517e+09 cm^-3
exponent 0.1-0.3 K/s, run and law: 3.494, 3.526
caught at 30 K/s, first-order law: 7.835 %
zone ratio, doubled iron, 0.1 K/s: 1.00000
zone ratio, doubled iron, 30 K/s: 1.9892
iron atoms per sink if all caught: 11250
silicide radius 4.67 nm, shift 0.102 eV
zone factors: K/s | curvature | threshold 10 | surface sink
0.1 | 3.587 | 1.018 | 0.0250
  iron caught at surface: 19.87 %
10.0 | 1.029 | 1.037 | 0.2955
  iron caught at surface: 10.08 %
sink radius growth: 0.42 %
FeB/Fe ratio at 500, 300 K: 0.089, 961
surface-to-centre difference at 30 K/s: 0.19 K
capture exponent 500 to 300 K, 0.1 K/s: 0.0016
slow residue factor for D halved: 11.3
```
